# Pair amplitude from Chebyshev moments and the order that sustains a gap: test program

```python
"""Pair amplitude of a Bogoliubov-de Gennes (BdG) lattice from Chebyshev moments.

Claims under test (zero temperature, on-site attraction U, energies in hopping t):
  Delta_i = -U <c_i,down c_i,up>
          = (2U/pi) sum_{odd n} (-1)^((n-1)/2) g_n mu_n(i)/n,
  mu_n(i) = <i,electron| T_n(H/a) |i,hole>,  H = [[h, D], [D*, -h*]].
With orders n < N a uniform weak-coupling gap obeys Delta_N/Delta_0 = exp(-D(nu)),
nu = N Delta_N/a, and vanishes below a critical cutoff N_c proportional to a/Delta_0.
Kernels: 'sharp' (g_n = 1) and 'jackson'.  a = half-width of the Chebyshev window.
"""
import numpy as np
from scipy import special
from scipy.optimize import brentq

KERNELS = ("sharp", "jackson")


def sign_weights(N, kernel):
    """Damped Chebyshev coefficients of sgn(x) for odd orders below N."""
    n = np.arange(1, N, 2)
    g = np.ones(len(n))
    if kernel == "jackson":
        g = (1 - n / N) * np.cos(np.pi * n / N)
        g += np.sin(np.pi * n / N) / np.tan(np.pi / N) / N
    return 4 / np.pi * (-1.0) ** ((n - 1) // 2) * g / n


def bdg_matrix(h, pair):
    return np.block([[h, np.diag(pair)], [np.diag(np.conj(pair)), -np.conj(h)]])


def site_moments(H, a, N):
    """On-site electron-hole moments of orders 0..N-1 for every site."""
    L = len(H) // 2
    scaled = H / a
    old = np.zeros((2 * L, L), dtype=H.dtype)
    old[L:] = np.eye(L)
    new = scaled @ old
    out = [np.diag(old[:L]).copy(), np.diag(new[:L]).copy()]
    for _ in range(2, N):
        old, new = new, 2 * scaled @ new - old
        out.append(np.diag(new[:L]).copy())
    return np.array(out)


def sign_offdiagonal(H):
    """Electron-hole site diagonal of sgn(H) by diagonalization."""
    L = len(H) // 2
    e, v = np.linalg.eigh(H)
    return np.einsum("in,n,in->i", v[:L], np.sign(e), v[L:].conj())


# ---- signs and even moments: two sites, many-body Fock space ----
def annihilators(modes):
    z, low, one = np.diag([1., -1.]), np.array([[0., 1.], [0., 0.]]), np.eye(2)
    ops = []
    for p in range(modes):
        m = np.eye(1)
        for q in range(modes):
            m = np.kron(m, z if q < p else (low if q == p else one))
        ops.append(m)
    return ops


h2 = np.array([[0.3, -0.8 + 0.4j], [-0.8 - 0.4j, -0.5]])
pair2 = np.array([0.4, 0.25 * np.exp(0.7j)])
c = annihilators(4)                      # both up sites, then both down sites
fock = np.zeros((16, 16), dtype=complex)
for s in (0, 2):
    for i in range(2):
        for j in range(2):
            fock += h2[i, j] * c[s + i].T @ c[s + j]
for i in range(2):
    term = pair2[i] * c[i].T @ c[2 + i].T
    fock += term + term.conj().T
ground = np.linalg.eigh(fock)[1][:, 0]
amp_fock = np.array([ground.conj() @ c[2 + i] @ c[i] @ ground for i in range(2)])
H2 = bdg_matrix(h2, pair2)
assert np.allclose(amp_fock, -0.5 * sign_offdiagonal(H2), atol=1e-10)
mu2 = site_moments(H2, 2.0, 2000)
even_max = np.max(np.abs(mu2[0::2]))
assert even_max < 1e-10 and np.max(np.abs(mu2[1::2])) > 0.05
amp_cheb = -0.5 * sign_weights(2000, "jackson") @ mu2[1::2]
assert np.allclose(amp_cheb, amp_fock, atol=1e-5)
print("Two-site Re <c_dn c_up>, site 1, Fock space: %.6f" % amp_fock[0].real)
print("Two-site Re <c_dn c_up>, site 1, moments:    %.6f" % amp_cheb[0].real)
print("Largest even on-site moment: %.1e" % even_max)

# ---- uniform half-filled chain, hopping t = 1 ----
a, U = 2.2, 1.5
k = 2 * np.pi * (np.arange(20000) + 0.5) / 20000


def exact_gap(U):
    f = lambda d: U / 2 * np.mean(1 / np.sqrt(4 * np.cos(k) ** 2 + d * d)) - 1
    return brentq(f, 1e-3, 1.0, xtol=1e-14)


def chain_moments(d, N):
    """Real-space recursion on a ring of N sites, started on one hole site."""
    right, left = np.roll(np.arange(N), 1), np.roll(np.arange(N), -1)

    def apply(x):
        hop = -(x[:, right] + x[:, left])
        return np.array([hop[0] + d * x[1], d * x[0] - hop[1]]) / a

    old = np.zeros((2, N))
    old[1, 0] = 1
    new = apply(old)
    mu = [old[0, 0], new[0, 0]]
    for _ in range(2, N):
        old, new = new, 2 * apply(new) - old
        mu.append(new[0, 0])
    return np.array(mu)


def loop_gain(d, N, kernel, U):
    """Output gap divided by input gap for one self-consistency step."""
    return U / 2 * sign_weights(N, kernel) @ chain_moments(d, N)[1::2] / d


def truncated_gap(N, kernel, U):
    f = lambda d: loop_gain(d, N, kernel, U) - 1
    return 0.0 if f(1e-4) < 0 else brentq(f, 1e-4, 0.5, xtol=1e-13)


gap0 = exact_gap(U)
E = np.sqrt(4 * np.cos(k) ** 2 + gap0 ** 2)
mu_ring = chain_moments(gap0, 60)
for n in (1, 7, 31, 59):
    mu_band = np.mean(gap0 / E * np.cos(n * np.arccos(E / a)))
    assert abs(mu_ring[n] - mu_band) < 1e-10
print("Chain: U = %.2f t, a = %.2f t" % (U, a))
print("Exact mean-field gap Delta_0 = %.6f t" % gap0)
print("Ratio a/Delta_0 = %.3f" % (a / gap0))

# ---- universal curve; nodes sample the measure -G'(s) ds ----
x, w = np.polynomial.legendre.leggauss(200)
s_j, w_j = (x + 1) / 2, w / 2
measure = {"sharp": (np.array([1.0]), np.array([1.0])),
           "jackson": (s_j, w_j * np.pi * (1 - s_j) * np.sin(np.pi * s_j))}


def deficit(nu, kernel):
    s, m = measure[kernel]
    nu = np.asarray(nu, dtype=float)
    rest = special.it2j0y0(nu[..., None] * s)[0] @ m
    return np.log(2 / nu) - np.euler_gamma - m @ np.log(s) + rest


si_pi, ci_pi = special.sici(np.pi)
critical = {"sharp": 2 * np.exp(-np.euler_gamma),
            "jackson": 2 * np.pi * np.exp(-ci_pi - si_pi / np.pi)}
G = (1 - s_j) * np.cos(np.pi * s_j) + np.sin(np.pi * s_j) / np.pi
general = 2 * np.exp(-np.euler_gamma + w_j @ ((1 - G) / s_j))
assert abs(general - critical["jackson"]) < 1e-8

# deficit from its definition as an energy integral
u, wu = 2.5 * (x + 1), 2.5 * w
z = 3.0 * np.cosh(u)
profile = 2 / np.pi * special.sici(z[:, None] * s_j)[0] @ measure["jackson"][1]
direct = wu @ (1 - profile)
assert abs(direct - deficit(3.0, "jackson")) < 1e-5
print("Deficit D(3), Jackson: integral %.6f, Bessel form %.6f"
      % (direct, deficit(3.0, "jackson")))


def universal_gap(xN, kernel):
    if xN <= critical[kernel]:
        return 0.0
    f = lambda nu: nu * np.exp(deficit(nu, kernel)) - xN
    return brentq(f, 1e-6, 2 * xN) / xN


# ---- critical cutoff from the linearized lattice problem ----
tiny = 1e-5
mu_lin = chain_moments(tiny, 700)
for strength in (U, 1.0):
    d0 = exact_gap(strength)
    for name in KERNELS:
        Nc = next(N for N in range(4, 700, 2) if strength / 2 / tiny
                  * (sign_weights(N, name) @ mu_lin[1:N:2]) > 1)
        guess = critical[name] * a / d0
        assert abs(Nc - guess) <= 2 + 0.02 * guess
        print("U=%.1f t, Delta_0=%.5f t, %s: first even N with gap %d, formula %.1f"
              % (strength, d0, name, Nc, guess))
for name in KERNELS:
    print("N_c Delta_0/a, %s: %.4f" % (name, critical[name]))

# ---- self-consistent gap against cutoff ----
print("Delta_N/Delta_0: N, sharp lattice/curve, Jackson lattice/curve")
for N in (16, 30, 80, 160, 400):
    row = []
    for name in KERNELS:
        lattice = truncated_gap(N, name, U) / gap0
        curve = universal_gap(N * gap0 / a, name)
        assert abs(lattice - curve) < 0.02
        row += [lattice, curve]
    print("%4d  %.5f %.5f  %.5f %.5f" % (N, *row))

# ---- approach to the exact gap and amplification by self-consistency ----
final_error = truncated_gap(400, "jackson", U) / gap0 - 1
one_shot = loop_gain(gap0, 400, "jackson", U) - 1
law = -np.pi ** 2 / 3 * (a / (400 * gap0)) ** 3
assert abs(final_error / law - 1) < 0.10
assert abs(final_error / one_shot / (2 * np.pi / U) - 1) < 0.03
print("Jackson N=400 relative gap error: %.3e, cubic law %.3e" % (final_error, law))
print("One-shot relative error: %.3e" % one_shot)
print("Amplification: %.3f, 1/(U rho_0) = %.3f"
      % (final_error / one_shot, 2 * np.pi / U))
assert abs(deficit(40.0, "jackson") * 3 * 40 ** 3 / np.pi ** 2 - 1) < 0.05
nu = np.arange(0.05, 120, 0.03)
D = {name: deficit(nu, name) for name in KERNELS}
far = nu > 80
envelope = np.max(np.abs(D["sharp"][far]) * nu[far] ** 1.5)
assert abs(envelope / np.sqrt(2 / np.pi) - 1) < 0.02
print("Sharp envelope coefficient: %.4f, formula %.4f"
      % (envelope, np.sqrt(2 / np.pi)))

# ---- cutoff beyond which the gap error stays below a tolerance ----
for eps in (1e-2, 1e-3):
    for name in KERNELS:
        last = np.where(np.abs(np.exp(-D[name]) - 1) > eps)[0][-1]
        coef = nu[last] * np.exp(D[name][last])
        rough = ((np.pi ** 2 / 3 / eps) ** (1 / 3) if name == "jackson"
                 else (np.sqrt(2 / np.pi) / eps) ** (2 / 3))
        N_need = 2 * int(np.ceil(coef * a / gap0 / 2))
        print("Error < %.1f%%, %s: N Delta_0/a = %.2f (asymptotic %.2f), N = %d"
              % (100 * eps, name, coef, rough, N_need))
        if eps == 1e-2:
            err = abs(truncated_gap(N_need, name, U) / gap0 - 1)
            assert err < 1.15 * eps
            print("   lattice error at this N: %.3f%%" % (100 * err))
            if name == "jackson":
                half = 2 * (N_need // 4)
                assert abs(truncated_gap(half, name, U) / gap0 - 1) > eps

# ---- inhomogeneous ring with one impurity, solved site by site ----
L, U_imp, a_imp, V = 40, 2.0, 3.6, 1.0
h = -(np.roll(np.eye(L), 1, axis=0) + np.roll(np.eye(L), -1, axis=0))
h[0, 0] = V


def solve_ring(N=None):
    pair = np.full(L, 0.3)
    for _ in range(70):
        H = bdg_matrix(h, pair)
        if N is None:
            sgn = sign_offdiagonal(H)
        else:
            sgn = sign_weights(N, "jackson") @ site_moments(H, a_imp, N)[1::2]
        new = U_imp / 2 * sgn
        change = np.max(np.abs(new - pair))
        pair = new
    assert change < 1e-6
    return pair


ring_diag, ring_cheb, ring_low = solve_ring(), solve_ring(400), solve_ring(16)
ring_error = np.max(np.abs(ring_cheb / ring_diag - 1))
assert ring_error < 1e-3 and np.max(np.abs(ring_low)) < 1e-4
assert abs(ring_diag[0] / ring_diag[L // 2] - 1) > 0.02
print("Ring: L=%d, U=%.1f t, a=%.1f t, impurity V=%.1f t" % (L, U_imp, a_imp, V))
print("Gap at impurity: diagonalization %.6f t, moments N=400 %.6f t"
      % (ring_diag[0], ring_cheb[0]))
print("Gap opposite:    diagonalization %.6f t, moments N=400 %.6f t"
      % (ring_diag[L // 2], ring_cheb[L // 2]))
print("Largest relative site error, N=400: %.1e" % ring_error)
print("Largest gap left after 70 steps, N=16: %.1e t" % np.max(np.abs(ring_low)))
print("all assertions hold")
```

Output:

```
Two-site Re <c_dn c_up>, site 1, Fock space: -0.170046
Two-site Re <c_dn c_up>, site 1, moments:    -0.170046
Largest even on-site moment: 2.3e-15
Chain: U = 1.50 t, a = 2.20 t
Exact mean-field gap Delta_0 = 0.120964 t
Ratio a/Delta_0 = 18.187
Deficit D(3), Jackson: integral 0.283116, Bessel form 0.283116
U=1.5 t, Delta_0=0.12096 t, sharp: first even N with gap 22, formula 20.4
U=1.5 t, Delta_0=0.12096 t, jackson: first even N with gap 60, formula 58.9
U=1.0 t, Delta_0=0.01494 t, sharp: first even N with gap 166, formula 165.4
U=1.0 t, Delta_0=0.01494 t, jackson: first even N with gap 478, formula 476.8
N_c Delta_0/a, sharp: 1.1229
N_c Delta_0/a, jackson: 3.2372
Delta_N/Delta_0: N, sharp lattice/curve, Jackson lattice/curve
  16  0.00000 0.00000  0.00000 0.00000
  30  1.12388 1.12106  0.00000 0.00000
  80  0.99122 0.99077  0.85285 0.85173
 160  1.02763 1.02808  0.99496 0.99495
 400  1.00508 1.00517  0.99968 0.99968
Jackson N=400 relative gap error: -3.214e-04, cubic law -3.092e-04
One-shot relative error: -7.705e-05
Amplification: 4.171, 1/(U rho_0) = 4.189
Sharp envelope coefficient: 0.7977, formula 0.7979
Error < 1.0%, sharp: N Delta_0/a = 18.45 (asymptotic 18.53), N = 336
   lattice error at this N: 0.998%
Error < 1.0%, jackson: N Delta_0/a = 7.05 (asymptotic 6.90), N = 130
   lattice error at this N: 0.935%
Error < 0.1%, sharp: N Delta_0/a = 84.21 (asymptotic 86.03), N = 1532
Error < 0.1%, jackson: N Delta_0/a = 14.91 (asymptotic 14.87), N = 272
Ring: L=40, U=2.0 t, a=3.6 t, impurity V=1.0 t
Gap at impurity: diagonalization 0.273738 t, moments N=400 0.273720 t
Gap opposite:    diagonalization 0.340705 t, moments N=400 0.340684 t
Largest relative site error, N=400: 6.6e-05
Largest gap left after 70 steps, N=16: 6.4e-10 t
all assertions hold
```
